# Activation Energy of Bias-Stress Relaxation from Two Temperatures: a numerical check

```python
# Result under test: for tau(T) = tau0*exp(Ea/(k*T)), two relaxation times give
#   Ea = k*ln(tau1/tau2)/(1/T1 - 1/T2).
# tau: characteristic time of the threshold-voltage shift of a transistor (s),
# T: temperature (K), k: Boltzmann constant (eV/K), Ea: activation energy (eV),
# tau0: prefactor (s), beta: exponent of the stretched-exponential shift.
# Tests use escape-time quadrature, root finding, sampling and rate integrals.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.stats import norm

k = const.k / const.e
T1, T2 = 300.0, 350.0
tau1, tau2 = 1.0e5, 1.0e3
inverse_gap = 1 / T1 - 1 / T2
energy_per_log = k / inverse_gap


def two_point_energy(time_a, time_b, temp_a=T1, temp_b=T2):
    return k * np.log(time_a / time_b) / (1 / temp_a - 1 / temp_b)


Ea = two_point_energy(tau1, tau2)
tau0 = tau1 * np.exp(-Ea / (k * T1))
T_mid = 325.0
tau_mid = tau0 * np.exp(Ea / (k * T_mid))

# Barrier from the mean escape time of an overdamped particle.
# Potential barrier*(3x^2 - 2x^3): well at x = 0, top at x = 1.
x = np.linspace(-0.6, 1.5, 8401)
shape = 3 * x**2 - 2 * x**3


def log_escape_time(barrier, T):
    b = barrier / (k * T)
    inner = cumulative_trapezoid(np.exp(-b * shape), x, initial=0)
    outer = np.where(x >= 0, np.exp(b * (shape - 1)) * inner, 0.0)
    # friction is a temperature-independent constant and is omitted
    return b + np.log(trapezoid(outer, x) / (k * T))


def ratio_mismatch(barrier):
    return (log_escape_time(barrier, T1) - log_escape_time(barrier, T2)
            - np.log(tau1 / tau2))


barrier_escape = brentq(ratio_mismatch, 0.5, 1.2)
assert abs(barrier_escape - Ea) < 0.002  # finite-barrier anharmonicity


# Time to a chosen shift fraction, found from the curve itself.
def shift_fraction(t, tau, beta):
    return -np.expm1(-(t / tau)**beta)


def level_time(level, tau, beta):
    root = brentq(lambda y: shift_fraction(np.exp(y), tau, beta) - level,
                  np.log(tau) - 20, np.log(tau) + 5, xtol=1e-12)
    return np.exp(root)


beta1, beta2, level = 0.50, 0.55, 0.10
for f in (0.1, 0.5, 0.9):
    same_beta = two_point_energy(level_time(f, tau1, beta1),
                                 level_time(f, tau2, beta1))
    assert abs(same_beta - Ea) < 1e-7
E_level = two_point_energy(level_time(level, tau1, beta1),
                           level_time(level, tau2, beta2))
level_formula = energy_per_log * (1 / beta1 - 1 / beta2) * np.log(
    -np.log(1 - level))
assert abs(E_level - Ea - level_formula) < 1e-7
E_one_e = two_point_energy(level_time(1 - np.exp(-1), tau1, beta1),
                           level_time(1 - np.exp(-1), tau2, beta2))
assert abs(E_one_e - Ea) < 1e-7

# Random errors of the two times.
log_error = 0.20
energy_error = np.sqrt(2) * log_error * energy_per_log
rng = np.random.default_rng(4)
noise = np.exp(log_error * rng.standard_normal((2, 200000)))
sampled = two_point_energy(tau1 * noise[0], tau2 * noise[1])
assert abs(np.std(sampled) / energy_error - 1) < 0.01
hot_shift = two_point_energy(tau1, tau2, T1, T2 + 1) - Ea

# Prefactor proportional to T^-2: average the numerical local slope.
E_T2 = Ea - 2 * energy_per_log * np.log(T2 / T1)


def log_tau_T2(inverse_T):
    return 2 * np.log(inverse_T) + E_T2 * inverse_T / k


def local_slope(inverse_T):
    h = 1e-7
    return k * (log_tau_T2(inverse_T + h)
                - log_tau_T2(inverse_T - h)) / (2 * h)


assert abs(local_slope(1 / T_mid) - E_T2 - 2 * k * T_mid) < 1e-6
mean_slope = quad(local_slope, 1 / T2, 1 / T1)[0] / inverse_gap
assert abs(mean_slope - Ea) < 1e-6
tau_mid_T2 = tau1 * np.exp(log_tau_T2(1 / T_mid) - log_tau_T2(1 / T1))
mid_difference = 100 * (tau_mid_T2 / tau_mid - 1)
assert abs(mid_difference) < 1

# Parallel light-driven channel with a temperature-independent time.
tau_light = 1.0e6
thermal1 = 1 / (1 / tau1 - 1 / tau_light)
thermal2 = 1 / (1 / tau2 - 1 / tau_light)
for total, thermal in ((tau1, thermal1), (tau2, thermal2)):
    mean_time = total * quad(lambda s: np.exp(-s * total / thermal)
                             * np.exp(-s * total / tau_light), 0, 50)[0]
    assert abs(mean_time / total - 1) < 1e-7
E_thermal = two_point_energy(thermal1, thermal2)
assert E_thermal > Ea

# Gaussian spread of barriers: 1/e time of the averaged decay.
spread = 0.05
z = np.linspace(-8, 8, 4001)


def log_time_offset(T):
    s = spread / (k * T)

    def excess(y):
        decay = np.exp(-np.exp(y - s * z))
        return trapezoid(norm.pdf(z) * decay, z) - np.exp(-1)
    return brentq(excess, -5, 10)


spread_shift = energy_per_log * (log_time_offset(T1) - log_time_offset(T2))
assert 0 < spread_shift < spread * norm.ppf(1 - np.exp(-1))

# Tunnelling: thermal average of the parabolic-barrier transmission.
mode_energy = 0.100


def tunnel_factor(T):
    u = mode_energy / (k * T)
    return (u / 2) / np.sin(u / 2)


for T in (T1, T2):
    u = mode_energy / (k * T)
    average = quad(lambda e: np.exp(-e) / (1 + np.exp(-2 * np.pi * e / u)),
                   -60, 60, points=[0], limit=200)[0]
    assert abs(average / tunnel_factor(T) - 1) < 1e-6
tunnel_shift = energy_per_log * np.log(tunnel_factor(T1) / tunnel_factor(T2))
crossover_T = mode_energy / (2 * np.pi * k)
assert tunnel_shift > 0 and crossover_T < T1

# Oxide field and its work on one elementary charge.
gate_voltage, oxide_nm, displacement_nm = 20.0, 100.0, 0.1
field = gate_voltage / (oxide_nm * 1e-7) / 1e6
breakdown = 10.0
field_lowering = gate_voltage / oxide_nm * displacement_nm
stress_time = 1.0e4

print(f"Temperatures: {T1:.0f} and {T2:.0f} K")
print(f"Relaxation times: {tau1:.1e} and {tau2:.1e} s")
print(f"Boltzmann constant: {k:.6e} eV/K")
print(f"ln(tau1/tau2): {np.log(tau1 / tau2):.5f}")
print(f"1/T1 - 1/T2: {inverse_gap:.5e} 1/K")
print(f"k/(1/T1 - 1/T2): {energy_per_log:.5f} eV")
print(f"Activation energy Ea: {Ea:.4f} eV")
print(f"Ea converted: {Ea * const.e * const.N_A / 1000:.1f} kJ/mol")
print(f"Ea/(k T1): {Ea / (k * T1):.3f}")
print(f"Prefactor tau0: {tau0:.3e} s")
print(f"Predicted time at {T_mid:.0f} K: {tau_mid:.3e} s")
print(f"Barrier from escape-time integral: {barrier_escape:.4f} eV")
print(f"Stress time for shift fractions: {stress_time:.1e} s")
print(f"Shift fraction at 300 K, beta {beta1:.2f}: "
      f"{shift_fraction(stress_time, tau1, beta1):.3f}")
print(f"Shift fraction at 350 K, beta {beta1:.2f}: "
      f"{shift_fraction(stress_time, tau2, beta1):.3f}")
print(f"Error of each ln tau: {log_error:.2f}")
print(f"Resulting standard error of Ea: {energy_error:.3f} eV")
print(f"Change of Ea if hot point is 1 K hotter: {hot_shift:+.4f} eV")
print(f"Beta at 300 and 350 K, changed case: {beta1:.2f}, {beta2:.2f}")
print(f"Apparent energy from {100 * level:.0f} % times: {E_level:.4f} eV")
print(f"Its difference from Ea: {E_level - Ea:+.4f} eV")
print(f"Barrier with T^-2 prefactor: {E_T2:.4f} eV")
print(f"Its difference from Ea: {E_T2 - Ea:+.4f} eV")
print(f"T^-2 effect on time at 325 K: {mid_difference:+.2f} %")
print(f"Light-channel time: {tau_light:.1e} s")
print(f"Thermal times without light: {thermal1:.4e}, {thermal2:.4e} s")
print(f"Thermal energy without light: {E_thermal:.4f} eV")
print(f"Its difference from Ea: {E_thermal - Ea:+.4f} eV")
print(f"Barrier spread, standard deviation: {spread:.3f} eV")
print(f"Apparent energy minus mean barrier: {spread_shift:+.4f} eV")
print(f"Barrier-frequency quantum: {1000 * mode_energy:.0f} meV")
print(f"Tunnel rate factors at 300, 350 K: "
      f"{tunnel_factor(T1):.3f}, {tunnel_factor(T2):.3f}")
print(f"Classical barrier minus Ea, tunnelling: {tunnel_shift:+.4f} eV")
print(f"Tunnelling crossover temperature: {crossover_T:.0f} K")
print(f"Gate voltage and SiO2 thickness: {gate_voltage:.0f} V, "
      f"{oxide_nm:.0f} nm")
print(f"Oxide field: {field:.2f} MV/cm")
print(f"Rough breakdown field, input: {breakdown:.0f} MV/cm")
print(f"Oxide field/breakdown field: {field / breakdown:.2f}")
print(f"Charge displacement to barrier top: {displacement_nm:.1f} nm")
print(f"Field lowering of barrier: {field_lowering:.3f} eV")
print("tests ok")
```

It prints:

```
Temperatures: 300 and 350 K
Relaxation times: 1.0e+05 and 1.0e+03 s
Boltzmann constant: 8.617333e-05 eV/K
ln(tau1/tau2): 4.60517
1/T1 - 1/T2: 4.76190e-04 1/K
k/(1/T1 - 1/T2): 0.18096 eV
Activation energy Ea: 0.8334 eV
Ea converted: 80.4 kJ/mol
Ea/(k T1): 32.236
Prefactor tau0: 1.000e-09 s
Predicted time at 325 K: 8.377e+03 s
Barrier from escape-time integral: 0.8336 eV
Stress time for shift fractions: 1.0e+04 s
Shift fraction at 300 K, beta 0.50: 0.271
Shift fraction at 350 K, beta 0.50: 0.958
Error of each ln tau: 0.20
Resulting standard error of Ea: 0.051 eV
Change of Ea if hot point is 1 K hotter: -0.0140 eV
Beta at 300 and 350 K, changed case: 0.50, 0.55
Apparent energy from 10 % times: 0.7593 eV
Its difference from Ea: -0.0740 eV
Barrier with T^-2 prefactor: 0.7776 eV
Its difference from Ea: -0.0558 eV
T^-2 effect on time at 325 K: +0.59 %
Light-channel time: 1.0e+06 s
Thermal times without light: 1.1111e+05, 1.0010e+03 s
Thermal energy without light: 0.8523 eV
Its difference from Ea: +0.0189 eV
Barrier spread, standard deviation: 0.050 eV
Apparent energy minus mean barrier: +0.0122 eV
Barrier-frequency quantum: 100 meV
Tunnel rate factors at 300, 350 K: 2.069, 1.664
Classical barrier minus Ea, tunnelling: +0.0394 eV
Tunnelling crossover temperature: 185 K
Gate voltage and SiO2 thickness: 20 V, 100 nm
Oxide field: 2.00 MV/cm
Rough breakdown field, input: 10 MV/cm
Oxide field/breakdown field: 0.20
Charge displacement to barrier top: 0.1 nm
Field lowering of barrier: 0.020 eV
tests ok
```
